# Subband Shift from Gate-Screened Charge in a Frozen Fang-Howard Layer: a program that tests the result

```python
"""
Result under test: for a frozen Fang-Howard density
    f(z) = (b^3/2) z^2 exp(-b z), z > 0, centroid zbar = 3/b,
dN added electrons per area, screened by the gate, raise the subband energy
relative to the band edge at z = 0 by (11/16) e^2 zbar dN / eps.
eps: semiconductor permittivity; N: electron density; N_dep: depletion density.
Example units: energy eV, length nm, density nm^-2 (0.01 nm^-2 = 1e12 cm^-2).
"""
import numpy as np
import sympy as sp
from scipy import constants as sc
from scipy.integrate import quad, simpson, cumulative_trapezoid
from scipy.linalg import eigh_tridiagonal, solve_banded
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit, ellipkm1


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


# ---------- symbolic value of the frozen shift ----------
x, t = sp.symbols("x t", positive=True)
tail = sp.integrate(t**2 * sp.exp(-t) / 2, (t, x, sp.oo))
mean_min = sp.integrate(sp.expand(tail**2), (x, 0, sp.oo))
centroid_x = sp.integrate(x**3 * sp.exp(-x) / 2, (x, 0, sp.oo))
factor_symbolic = sp.simplify(mean_min / centroid_x)
assert factor_symbolic == sp.Rational(11, 16)
FACTOR = 11 / 16

# ---------- Poisson equation with gate, oxide and semiconductor ----------
# Lengths in 1/b; oxide thickness 2, permittivities 1 (oxide), 3 (channel).
h = 0.01
grid = np.arange(-200, 4001) * h
eps_mid = np.where(grid[:-1] + h / 2 < 0, 1.0, 3.0)
f_grid = np.where(grid > 0, grid**2 * np.exp(-np.abs(grid)) / 2, 0.0)
diag = np.append(eps_mid[:-1] + eps_mid[1:], eps_mid[-1]) / h**2
band = np.zeros((3, diag.size))
band[0, 1:] = -eps_mid[1:] / h**2
band[1] = diag
band[2, :-1] = -eps_mid[1:] / h**2
source = f_grid[1:].copy()
source[-1] *= 0.5
u = np.append(0.0, solve_banded((1, 1), band, source))
u_surface = u[200]
drop_far = u[-1] - u_surface
factor_poisson = (np.sum(f_grid * u) * h - u_surface) / drop_far
assert abs(u_surface - 2.0) < 1e-4          # oxide thickness / permittivity
assert abs(drop_far - 3.0 / 3.0) < 1e-4     # centroid / permittivity
assert abs(factor_poisson - FACTOR) < 1e-4

# ---------- mean separation of two independent electrons ----------
q = np.linspace(0, 40, 1601)
fq = q**2 * np.exp(-q) / 2
dq = q[1] - q[0]
separation = fq @ np.abs(q[:, None] - q[None, :]) @ fq * dq**2
half_separation_ratio = separation / 2 / 3
assert abs(half_separation_ratio - 5 / 16) < 2e-4

# ---------- diagonalization: host whose ground state is Fang-Howard ----------
# Units hbar = m = b = 1, host potential -1/(2z), exact level -1/8.
hh = 0.02
zz = hh * np.arange(1, 3001)
z0 = np.append(0.0, zz)
cum = cumulative_trapezoid(z0**2 * np.exp(-z0) / 2, z0, initial=0)
v_added = cumulative_trapezoid(1 - cum, z0, initial=0)[1:]
v_closed = 3 - np.exp(-zz) * (3 + 2 * zz + zz**2 / 2)
assert np.max(np.abs(v_added - v_closed)) < 1e-3


def host_level(strength):
    d = 1 / hh**2 - 0.5 / zz + strength * v_added
    o = np.full(zz.size - 1, -0.5 / hh**2)
    return eigh_tridiagonal(d, o, eigvals_only=True, select="i",
                            select_range=(0, 0))[0]


host = host_level(0.0)
assert abs(host + 0.125) < 1e-4
factor_diag = (host_level(1e-3) - host_level(-1e-3)) / 2e-3 / 3
assert abs(factor_diag - FACTOR) < 1e-3

# ---------- example inputs: rough typical silicon (100) high-k stack ----------
HB = sc.hbar**2 / sc.m_e / sc.e * 1e18      # hbar^2/m0, eV nm^2
COUL = sc.e / sc.epsilon_0 * 1e9            # e^2/eps0, eV nm
KT = sc.k * 300 / sc.e
EPS_SI, EPS_SIO2, EPS_HFO2 = 11.7, 3.9, 20.0
T_SIO2, T_HFO2 = 0.5, 2.0
M_L, M_T = 0.916, 0.19
N, N_DEP, DOPING = 0.10, 0.03, 1e-3         # nm^-2, nm^-2, nm^-3
DN = 0.01
K = COUL / EPS_SI

# ---------- relaxed Fang-Howard state, energies by quadrature ----------
zq = np.linspace(0, 30, 6001)


def fh_terms(b):
    phi = np.sqrt(b**3 / 2) * zq * np.exp(-b * zq / 2)
    dphi = np.sqrt(b**3 / 2) * (1 - b * zq / 2) * np.exp(-b * zq / 2)
    s = 1 - cumulative_trapezoid(phi**2, zq, initial=0)
    return (HB / (2 * M_L) * simpson(dphi**2, x=zq),
            simpson(zq * phi**2, x=zq), simpson(s**2, x=zq))


def fh_relaxed(n, n_dep):
    def per_electron(b):
        kin, cen, pair = fh_terms(b)
        return kin + K * n_dep * cen + K * n * pair / 2
    b = minimize_scalar(per_electron, bounds=(0.5, 6), method="bounded",
                        options={"xatol": 1e-10}).x
    kin, cen, pair = fh_terms(b)
    return b, kin + K * n_dep * cen + K * n * pair, per_electron(b)


def b_formula(n, n_dep):
    return (12 * M_L * K * (n_dep + 11 * n / 32) / HB) ** (1 / 3)


def relaxed_formula(n, n_dep):
    return FACTOR * (1 - 11 * n / (192 * (n_dep + 11 * n / 32)))


step = 0.002
relaxed_numeric = {}
for dep in (N_DEP, 0.0):
    b_num, e_num, _ = fh_relaxed(N, dep)
    up, down = fh_relaxed(N + step, dep), fh_relaxed(N - step, dep)
    assert abs(b_num / b_formula(N, dep) - 1) < 1e-4
    slope = (up[1] - down[1]) / (2 * step)
    relaxed_numeric[dep] = slope / (K * 3 / b_num)
    assert abs(relaxed_numeric[dep] - relaxed_formula(N, dep)) < 1e-3
    chem = ((N + step) * up[2] - (N - step) * down[2]) / (2 * step)
    assert abs(chem - e_num) < 1e-4

b, E0, total_fh = fh_relaxed(N, N_DEP)
kin, zbar, pair = fh_terms(b)
full_slope = K * zbar                        # eV nm^2
frozen_slope = K * pair

# ---------- density-of-states term at 300 K ----------
D0 = 2 * M_T / (np.pi * HB)                  # two valleys, two spins


def kinetic_mu(n):
    def excess(mu):
        top = max(mu, 0) + 40 * KT
        return D0 * quad(lambda e: expit((mu - e) / KT), 0, top,
                         epsabs=1e-12, epsrel=1e-11)[0] - n
    return brentq(excess, -0.5, 0.5, xtol=1e-13)


dos_slope = 1 / (D0 * (1 - np.exp(-N / (D0 * KT))))
dos_numeric = (kinetic_mu(N + 1e-3) - kinetic_mu(N - 1e-3)) / 2e-3
assert abs(dos_numeric / dos_slope - 1) < 1e-3

# ---------- Schroedinger-Poisson reference calculations ----------
n_pts, length = 600, 20.0
hs = length / (n_pts + 1)
zs = hs * np.arange(1, n_pts + 1)


def unit_potential(p):
    """Integral of min(z, z') p(z') over z'."""
    inside = np.cumsum(zs * p) * hs
    outside = 1 - np.cumsum(p) * hs
    return inside + zs * outside


def levels(v, mass, count):
    d = HB / (mass * hs**2) + v
    o = np.full(n_pts - 1, -HB / (2 * mass * hs**2))
    e, w = eigh_tridiagonal(d, o, select="i", select_range=(0, count - 1))
    return e, w**2 / hs


def schrodinger_poisson(n, thermal):
    p = b**3 / 2 * zs**2 * np.exp(-b * zs)
    p /= p.sum() * hs
    for _ in range(150):
        v = K * N_DEP * zs + K * n * unit_potential(p)
        e, w = levels(v, M_L, 12 if thermal else 1)
        mu, lowest = np.nan, 1.0
        new = w[:, 0]
        if thermal:
            e2, w2 = levels(v, M_T, 12)
            ee, ww = np.append(e, e2), np.hstack([w, w2])
            dd = np.append(np.full(12, D0), np.full(
                12, 4 * np.sqrt(M_L * M_T) / (np.pi * HB)))

            def fill(m):
                return dd * KT * np.logaddexp(0, (m - ee) / KT)
            mu = brentq(lambda m: fill(m).sum() - n, -1, 2, xtol=1e-14)
            occ = fill(mu) / n
            new, lowest = ww @ occ, occ[0]
        change = np.max(np.abs(new - p))
        if change < 1e-9:
            break
        p = p + 0.5 * (new - p)
    assert change < 1e-9, "self-consistency not reached"
    cen = np.sum(zs * p) * hs
    own = np.sum(w[:, 0] * unit_potential(p)) * hs
    return dict(E=e[0], mu=mu, cen=cen, own=own, lowest=lowest)


ref = {}
for thermal in (False, True):
    mid = schrodinger_poisson(N, thermal)
    up = schrodinger_poisson(N + step, thermal)
    down = schrodinger_poisson(N - step, thermal)
    mid["slope"] = (up["E"] - down["E"]) / (2 * step)
    mid["mu_slope"] = (up["mu"] - down["mu"]) / (2 * step)
    ref[thermal] = mid
one, hot = ref[False], ref[True]
total_one = one["E"] - K * N * one["own"] / 2
assert 0 < total_fh / total_one - 1 < 0.06   # variational upper bound
assert one["slope"] < K * one["own"] < K * one["cen"]
assert hot["slope"] < K * hot["cen"]

# ---------- orbital penetration into the oxide ----------
hp = 0.02
zp = hp * np.arange(-75, 751)
zpos = np.maximum(zp, 0)
xp = b * zpos
v_si = K * N_DEP * zpos + K * N / b * (
    3 - np.exp(-xp) * (3 + 2 * xp + xp**2 / 2))
BARRIER_SIO2, BARRIER_HFO2, M_SIO2, M_HFO2 = 3.1, 1.5, 0.5, 0.2


def ground_density(z, v):
    edges = np.append(z - hp / 2, z[-1] + hp / 2)
    inv_m = np.where(edges < 0, 1 / M_SIO2, 1 / M_L)
    d = HB / (2 * hp**2) * (inv_m[:-1] + inv_m[1:]) + v
    o = -HB / (2 * hp**2) * inv_m[1:-1]
    w = eigh_tridiagonal(d, o, select="i", select_range=(0, 0))[1][:, 0]
    return w**2


v_soft = v_si + np.where(zp < -hp / 2, BARRIER_SIO2, 0.0)
v_soft[75] += BARRIER_SIO2 / 2               # interface node: mean value
soft = ground_density(zp, v_soft)
hard = ground_density(zp[76:], v_si[76:])
penetration_shift = np.sum(zp[76:] * hard) - np.sum(zp * soft)
oxide_fraction = np.sum(soft[:75]) + soft[75] / 2
assert penetration_shift > 0

# ---------- other neglected effects ----------
field_sio2 = COUL * (N + N_DEP) / EPS_SIO2   # V/nm
field_hfo2 = COUL * (N + N_DEP) / EPS_HFO2
s1, s2 = np.linspace(0, T_SIO2, 401), np.linspace(0, T_HFO2, 401)
bar1 = BARRIER_SIO2 - E0 - field_sio2 * s1
bar2 = BARRIER_HFO2 - E0 - field_sio2 * T_SIO2 - field_hfo2 * s2
assert bar1.min() > 0 and bar2.min() > 0
action = (simpson(np.sqrt(2 * M_SIO2 * bar1 / HB), x=s1)
          + simpson(np.sqrt(2 * M_HFO2 * bar2 / HB), x=s2))
escape_rate = E0 * sc.e / sc.h * np.exp(-2 * action)
leakage = sc.e * N * 1e14 * escape_rate      # A/cm^2

# Exchange energy at the Fermi edge of an ideal sheet at zero temperature.
disk = quad(lambda k: 4 * k / (1 + k) * ellipkm1(((1 - k) / (1 + k))**2),
            0, 1)[0]
assert abs(disk / (2 * np.pi) - 2 / np.pi) < 1e-6
eps_mean = (EPS_SI + EPS_SIO2) / 2


def exchange_mu(n):
    return -COUL / (4 * np.pi * eps_mean) * 2 / np.pi * np.sqrt(np.pi * n)


exchange_slope = (exchange_mu(N + 1e-4) - exchange_mu(N - 1e-4)) / 2e-4
inverse_z = quad(lambda z: b**3 / 2 * z * np.exp(-b * z), 0, 40)[0]
image_shift = (COUL / (16 * np.pi * EPS_SI) * inverse_z
               * (EPS_SI - EPS_SIO2) / (EPS_SI + EPS_SIO2))
dep_width = N_DEP / DOPING
mean_z2 = quad(lambda z: b**3 / 2 * z**4 * np.exp(-b * z), 0, 40)[0]
curvature = mean_z2 / (2 * dep_width * zbar)

# ---------- gate capacitance ----------
eot = T_SIO2 + T_HFO2 * EPS_SIO2 / EPS_HFO2
oxide_slope = COUL * eot / EPS_SIO2


def capacitance(slope):
    return sc.e * 1e20 / slope               # uF/cm^2


c_right = capacitance(oxide_slope + frozen_slope + dos_slope)
c_full = capacitance(oxide_slope + full_slope + dos_slope)
c_hot = capacitance(oxide_slope + hot["mu_slope"])

# ---------- output ----------
meV = 1e3 * DN
print("Frozen factor, symbolic:", factor_symbolic)
show("Frozen factor, Poisson with gate", factor_poisson, "", 6)
show("Frozen factor, diagonalization", factor_diag, "", 6)
show("Half mean separation / centroid", half_separation_ratio, "", 5)
print(f"Input N, N_dep: {N*1e14:.3g}, {N_DEP*1e14:.3g} cm^-2")
print(f"Input permittivities Si, SiO2, HfO2: {EPS_SI}, {EPS_SIO2}, {EPS_HFO2}")
print(f"Input thickness SiO2, HfO2: {T_SIO2}, {T_HFO2} nm")
print(f"Input Si masses long., transv.: {M_L}, {M_T} m0")
show("Input doping", DOPING * 1e21, "cm^-3")
show("Thermal energy at 300 K", KT * 1e3, "meV")
show("Fang-Howard b", b, "1/nm")
show("Centroid", zbar, "nm")
show("Mean of the smaller depth", pair, "nm")
show("Kinetic energy", kin * 1e3, "meV")
show("Depletion energy", K * N_DEP * zbar * 1e3, "meV")
show("Hartree energy in level", K * N * pair * 1e3, "meV")
show("Subband energy above surface edge", E0 * 1e3, "meV")
show("Added electrons", DN * 1e14, "cm^-2")
show("Added charge", DN * 1e14 * sc.e * 1e6, "uC/cm^2")
show("Centroid-value rise", full_slope * meV, "meV")
show("Frozen subband rise", frozen_slope * meV, "meV")
show("Density-of-states rise, 300 K", dos_slope * meV, "meV")
show("Oxide rise", oxide_slope * meV, "meV")
show("Stack equivalent oxide thickness", eot, "nm")
show("Centroid-value oxide equivalent", zbar * EPS_SIO2 / EPS_SI, "nm")
show("Frozen-shift oxide equivalent", pair * EPS_SIO2 / EPS_SI, "nm")
show("Gate capacitance, factor 11/16", c_right, "uF/cm^2")
show("Gate capacitance, factor 1", c_full, "uF/cm^2")
show("Relaxed factor, example", relaxed_numeric[N_DEP])
show("Relaxed factor, no depletion", relaxed_numeric[0.0])
show("Fang-Howard total energy excess", 100 * (total_fh / total_one - 1), "%", 3)
show("One-subband SP centroid", one["cen"], "nm")
show("One-subband SP frozen factor", one["own"] / one["cen"])
show("One-subband SP relaxed factor", one["slope"] / (K * one["cen"]))
show("300 K SP centroid", hot["cen"], "nm")
show("300 K SP share in lowest subband", 100 * hot["lowest"], "%", 3)
show("300 K SP lowest-level factor", hot["slope"] / (K * hot["cen"]))
show("300 K SP lowest-level rise", hot["slope"] * meV, "meV")
show("300 K SP Fermi-level rise", hot["mu_slope"] * meV, "meV")
show("Simple-model Fermi-level rise", (frozen_slope + dos_slope) * meV, "meV")
show("Gate capacitance, 300 K SP", c_hot, "uF/cm^2")
print(f"Input barriers SiO2, HfO2: {BARRIER_SIO2}, {BARRIER_HFO2} eV")
print(f"Input oxide masses SiO2, HfO2: {M_SIO2}, {M_HFO2} m0")
show("Centroid shift by penetration", penetration_shift, "nm", 3)
show("Electron share in oxide", 100 * oxide_fraction, "%", 2)
show("Rough gate leakage (WKB)", leakage, "A/cm^2", 1)
show("Rough escape rate per electron", escape_rate, "1/s", 1)
show("Ideal-sheet exchange change", exchange_slope * meV, "meV", 2)
show("Image shift of level", image_shift * 1e3, "meV", 2)
show("Depletion width", dep_width, "nm", 3)
show("Depletion curvature correction", 100 * curvature, "%", 2)
show("Field in SiO2", field_sio2 * 10, "MV/cm", 3)
show("Field in HfO2", field_hfo2 * 10, "MV/cm", 3)
BREAK_SIO2, BREAK_HFO2 = 10, 4
print(f"Rough breakdown SiO2, HfO2: {BREAK_SIO2}, {BREAK_HFO2} MV/cm")
assert field_sio2 * 10 < BREAK_SIO2 and field_hfo2 * 10 < BREAK_HFO2
print("PASS")
```

Output:

```
Frozen factor, symbolic: 11/16
Frozen factor, Poisson with gate: 0.687501
Frozen factor, diagonalization: 0.687503
Half mean separation / centroid: 0.3125
Input N, N_dep: 1e+13, 3e+12 cm^-2
Input permittivities Si, SiO2, HfO2: 11.7, 3.9, 20.0
Input thickness SiO2, HfO2: 0.5, 2.0 nm
Input Si masses long., transv.: 0.916, 0.19 m0
Input doping: 1e+18 cm^-3
Thermal energy at 300 K: 25.85 meV
Fang-Howard b: 2.431 1/nm
Centroid: 1.234 nm
Mean of the smaller depth: 0.8485 nm
Kinetic energy: 61.44 meV
Depletion energy: 57.26 meV
Hartree energy in level: 131.2 meV
Subband energy above surface edge: 249.9 meV
Added electrons: 1e+12 cm^-2
Added charge: 0.1602 uC/cm^2
Centroid-value rise: 19.09 meV
Frozen subband rise: 13.12 meV
Density-of-states rise, 300 K: 6.903 meV
Oxide rise: 41.29 meV
Stack equivalent oxide thickness: 0.89 nm
Centroid-value oxide equivalent: 0.4114 nm
Frozen-shift oxide equivalent: 0.2828 nm
Gate capacitance, factor 11/16: 2.613 uF/cm^2
Gate capacitance, factor 1: 2.381 uF/cm^2
Relaxed factor, example: 0.6263
Relaxed factor, no depletion: 0.5729
Fang-Howard total energy excess: 3.05 %
One-subband SP centroid: 1.157 nm
One-subband SP frozen factor: 0.7326
One-subband SP relaxed factor: 0.6633
300 K SP centroid: 1.335 nm
300 K SP share in lowest subband: 81.1 %
300 K SP lowest-level factor: 0.5894
300 K SP lowest-level rise: 12.17 meV
300 K SP Fermi-level rise: 18.1 meV
Simple-model Fermi-level rise: 20.03 meV
Gate capacitance, 300 K SP: 2.697 uF/cm^2
Input barriers SiO2, HfO2: 3.1, 1.5 eV
Input oxide masses SiO2, HfO2: 0.5, 0.2 m0
Centroid shift by penetration: 0.117 nm
Electron share in oxide: 0.2 %
Rough gate leakage (WKB): 6e+01 A/cm^2
Rough escape rate per electron: 4e+07 1/s
Ideal-sheet exchange change: -3.3 meV
Image shift of level: 19 meV
Depletion width: 30 nm
Depletion curvature correction: 2.7 %
Field in SiO2: 6.03 MV/cm
Field in HfO2: 1.18 MV/cm
Rough breakdown SiO2, HfO2: 10, 4 MV/cm
PASS
```
